# Front-Threshold Sensitivity to Back-Gate Voltage in a Fully Depleted Film: a numerical check

```python
"""Front-threshold sensitivity of a fully depleted film to back-gate voltage.

Result under test, with front surface potential fixed at threshold:
    dV_T/dV_B = -C_s*C_b / (C_f*(C_s + C_b))
C_f, C_b: front and back oxide capacitance; C_s: film capacitance (per area).
For threshold at constant small electron sheet density, with centroid xc:
    dV_T/dV_B = -(1/C_f + xc/eps_s) / (1/C_b + (t-xc)/eps_s)
Both are compared with numerical solutions of the film electrostatics.
Potentials are relative to the neutral body; flat-band voltages are zero.
A device is a tuple (front oxide, film, back oxide) of thicknesses in metres.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

q = const.e
temperature = 300.0
vt = const.k * temperature / q
eps_ox = 4.0 * const.epsilon_0
eps_s = 12.0 * const.epsilon_0
doping = 1e23
n_intrinsic = 1e16
psi_T = 2 * vt * np.log(doping / n_intrinsic)
mass = 0.9 * const.m_e
cells = 800
nm = 1e-9


def capacitances(device):
    t_front, t_film, t_back = device
    return eps_ox / t_front, eps_s / t_film, eps_ox / t_back


def slope_formula(device):
    c_f, c_s, c_b = capacitances(device)
    return -c_s * c_b / (c_f * (c_s + c_b))


def back_voltage(device, psi_front, psi_back):
    """Depletion formula: back voltage that gives the surface potentials."""
    _, c_s, c_b = capacitances(device)
    half_charge = q * doping * device[1] / 2
    return psi_back + (half_charge - c_s * (psi_front - psi_back)) / c_b


def threshold_formula(device, v_back, psi_front):
    c_f, c_s, c_b = capacitances(device)
    half_charge = q * doping * device[1] / 2
    psi_back = (c_b * v_back + c_s * psi_front - half_charge) / (c_s + c_b)
    return psi_front + (c_s * (psi_front - psi_back) + half_charge) / c_f


def solve_film(device, v_back, v_front=None, pinned=None, carriers=True):
    """Finite-volume Newton solution of Poisson's equation in the film.

    Either the front-gate voltage or the front surface potential is given.
    Returns potential, front-gate voltage, electron sheet density, centroid.
    """
    c_f, _, c_b = capacitances(device)
    h = device[1] / cells
    x = np.linspace(0, device[1], cells + 1)
    width = np.full(cells + 1, h)
    width[0] = width[-1] = h / 2
    g = eps_s / h
    start = pinned if pinned is not None else np.clip(v_front, 0, 0.8)
    psi = np.linspace(start, np.clip(v_back, 0, 0.8), cells + 1)
    for _ in range(400):
        if carriers:
            n = n_intrinsic**2 / doping * np.exp(psi / vt)
            p = doping * np.exp(-psi / vt)
        else:
            n = p = np.zeros(cells + 1)
        residual = width * q * (p - n - doping)
        flux = g * np.diff(psi)
        residual[:-1] += flux
        residual[1:] -= flux
        diagonal = -width * q * (p + n) / vt
        diagonal[:-1] -= g
        diagonal[1:] -= g
        residual[-1] += c_b * (v_back - psi[-1])
        diagonal[-1] -= c_b
        bands = np.zeros((3, cells + 1))
        bands[0, 1:] = g
        bands[2, :-1] = g
        if pinned is None:
            gate = v_front
            residual[0] += c_f * (v_front - psi[0])
            diagonal[0] -= c_f
        else:
            gate = psi[0] - residual[0] / c_f
            residual[0] = 0.0
            diagonal[0] = 1.0
            bands[0, 1] = 0.0
        bands[1] = diagonal
        step = solve_banded((1, 1), bands, -residual)
        size = np.max(np.abs(step))
        if size < 1e-9:
            sheet = np.sum(width * n)
            centroid = np.sum(width * n * x) / sheet if carriers else None
            return psi, gate, sheet, centroid
        psi = psi + step * (min(1.0, 0.1 / size) if carriers else 1.0)
    raise RuntimeError("Newton iteration did not converge")


def pinned_slope(device, v_back, psi_front, dv=0.05):
    up = solve_film(device, v_back + dv, pinned=psi_front)[1]
    down = solve_film(device, v_back - dv, pinned=psi_front)[1]
    return (up - down) / (2 * dv)


def density_threshold(device, v_back, target):
    guess = threshold_formula(device, v_back, psi_T)

    def mismatch(v):
        return np.log(solve_film(device, v_back, v_front=v)[2] / target)
    return brentq(mismatch, guess - 1.5, guess + 0.4, xtol=1e-10)


def density_slope(device, v_back, target, dv=0.02):
    up = density_threshold(device, v_back + dv, target)
    down = density_threshold(device, v_back - dv, target)
    middle = density_threshold(device, v_back, target)
    centroid = solve_film(device, v_back, v_front=middle)[3]
    return (up - down) / (2 * dv), centroid, middle


def centroid_formula(device, xc):
    c_f, _, c_b = capacitances(device)
    return -(1 / c_f + xc / eps_s) / (1 / c_b + (device[1] - xc) / eps_s)


def quantum_film(device, v_back, v_front):
    """Log of the Boltzmann subband sum, and the electron centroid."""
    psi = solve_film(device, v_back, v_front=v_front, carriers=False)[0]
    h = device[1] / cells
    x = np.linspace(0, device[1], cells + 1)[1:-1]
    kinetic = const.hbar**2 / (2 * mass * h**2 * q)
    energy, state = eigh_tridiagonal(
        2 * kinetic - psi[1:-1], np.full(cells - 2, -kinetic),
        select="i", select_range=(0, 17))
    weight = np.exp(-(energy - energy[0]) / vt)
    log_sum = -energy[0] / vt + np.log(weight.sum())
    centroid = np.sum(weight * (x @ state**2)) / weight.sum()
    return log_sum, centroid


device = (2 * nm, 20 * nm, 20 * nm)
c_f, c_s, c_b = capacitances(device)
slope = slope_formula(device)
v_low = back_voltage(device, psi_T, 0.0)
v_high = back_voltage(device, psi_T, psi_T)
v_mid = back_voltage(device, psi_T, psi_T / 2)
bend = q * doping * device[1]**2 / (2 * eps_s)
assert bend < psi_T

print("Front oxide, film, back oxide (nm):", *[round(t / nm, 3) for t in device])
print(f"Relative permittivity: oxide {eps_ox/const.epsilon_0:.1f}, "
      f"film {eps_s/const.epsilon_0:.1f}")
print(f"Doping {doping*1e-6:.1e}, intrinsic density {n_intrinsic*1e-6:.1e} cm^-3")
print(f"Temperature {temperature:.0f} K, thermal voltage {vt*1e3:.3f} mV")
print(f"Front oxide capacitance C_f = {c_f*1e3:.4f} mF/m^2")
print(f"Film capacitance        C_s = {c_s*1e3:.4f} mF/m^2")
print(f"Back oxide capacitance  C_b = {c_b*1e3:.4f} mF/m^2")
print(f"Threshold surface potential = {psi_T:.4f} V")
print(f"Depletion bending q N t^2/(2 eps_s) = {bend:.4f} V")
print(f"Half depletion charge q N t/2 = {q*doping*device[1]/2*1e3:.4f} mC/m^2")
print(f"Slope formula dV_T/dV_B = {slope:.5f} V/V = {slope*1e3:.2f} mV/V")
print(f"dpsi_b/dV_B formula = {c_b/(c_s+c_b):.4f} V/V")
print(f"Back-voltage window: {v_low:.4f} to {v_high:.4f} V, "
      f"width {v_high-v_low:.4f} V")
print(f"Threshold change over window, depletion formula = {slope*(v_high-v_low):.4f} V")

# Threshold and back surface potential with electrons and holes present.
print("V_B (V) | V_T formula (V) | V_T numerical (V) | psi_b numerical (V)")
for fraction in (0.0, 0.25, 0.5, 0.75, 1.0):
    vb = back_voltage(device, psi_T, fraction * psi_T)
    psi, vth, _, _ = solve_film(device, vb, pinned=psi_T)
    predicted = threshold_formula(device, vb, psi_T)
    print(f"{vb:8.4f} | {predicted:.5f} | {vth:.5f} | {psi[-1]:.4f}")
    # At the window edges mobile charge shifts psi_b by less than kT/q.
    assert abs(psi[-1] - fraction * psi_T) < vt
    if 0 < fraction < 1:
        assert abs(vth - predicted) < 0.004

# Mid-window slope: the small residual must vanish with the electron charge.
numeric = pinned_slope(device, v_mid, psi_T)
assert abs(numeric / slope - 1) < 0.02
print(f"Mid-window V_B = {v_mid:.4f} V: numerical slope {numeric:.5f} V/V")
psi_weak = psi_T - 0.15
print(f"Slopes with surface potential fixed lower, at {psi_weak:.4f} V:")
for trial in (device, (5 * nm, 10 * nm, 50 * nm), (3 * nm, 40 * nm, 10 * nm)):
    vb = back_voltage(trial, psi_weak, psi_weak / 2)
    value = pinned_slope(trial, vb, psi_weak)
    assert abs(value / slope_formula(trial) - 1) < 5e-4
    print("  thicknesses (nm)", *[round(t / nm, 3) for t in trial],
          f": numerical {value:.6f}, formula {slope_formula(trial):.6f} V/V")

# Outside the window the back surface charge screens the back gate.
for name, vb in (("holes", v_low - 3), ("electrons", v_high + 3)):
    value = pinned_slope(device, vb, psi_T)
    assert abs(value / slope) < 0.12
    print(f"Back {name}, V_B = {vb:.4f} V: slope {value:.5f} V/V, "
          f"{100*value/slope:.1f} % of formula")

# Threshold at constant electron sheet density.
target = 1e13
print(f"Constant sheet density criterion: {target*1e-4:.1e} cm^-2")
thick = (20 * nm, 20 * nm, 20 * nm)
cases = (("front channel", device, v_mid), ("back channel", device, 1.5),
         ("thick front oxide", thick, v_mid))
found = {}
for name, trial, vb in cases:
    value, xc, vth = density_slope(trial, vb, target)
    law = centroid_formula(trial, xc)
    assert abs(value / law - 1) < 0.01
    found[name] = value / slope_formula(trial)
    print(f"  {name}: front oxide {trial[0]/nm:.0f} nm, V_B {vb:.4f} V, "
          f"V_T {vth:.4f} V")
    print(f"    centroid {xc/nm:.3f} nm, slope {value:.5f}, "
          f"centroid law {law:.5f}, simple formula {slope_formula(trial):.5f} V/V")
assert found["front channel"] > 1.1
assert found["back channel"] > 3
assert abs(found["thick front oxide"] - 1) < 0.06

# Quantum confinement: subband sum held constant while both gates move.
v_reference = density_threshold(device, v_mid, target)
log_reference, xq = quantum_film(device, v_mid, v_reference)
dv = 0.02
gates = [brentq(lambda v: quantum_film(device, vb, v)[0] - log_reference,
                v_reference - 0.1, v_reference + 0.1, xtol=1e-10)
         for vb in (v_mid - dv, v_mid + dv)]
quantum_slope = (gates[1] - gates[0]) / (2 * dv)
quantum_law = centroid_formula(device, xq)
assert abs(quantum_slope / quantum_law - 1) < 3e-3
print(f"Quantum film: mass {mass/const.m_e:.1f} m_e, V_G {v_reference:.4f} V, "
      f"V_B {v_mid:.4f} V")
print(f"  centroid {xq/nm:.3f} nm, slope {quantum_slope:.5f}, "
      f"centroid law {quantum_law:.5f} V/V")
print(f"  ratio of quantum slope to simple formula = {quantum_slope/slope:.3f}")

print("finished without a failed check")
```

Printed output:

```
Front oxide, film, back oxide (nm): 2.0 20.0 20.0
Relative permittivity: oxide 4.0, film 12.0
Doping 1.0e+17, intrinsic density 1.0e+10 cm^-3
Temperature 300 K, thermal voltage 25.852 mV
Front oxide capacitance C_f = 17.7084 mF/m^2
Film capacitance        C_s = 5.3125 mF/m^2
Back oxide capacitance  C_b = 1.7708 mF/m^2
Threshold surface potential = 0.8334 V
Depletion bending q N t^2/(2 eps_s) = 0.0302 V
Half depletion charge q N t/2 = 0.1602 mC/m^2
Slope formula dV_T/dV_B = -0.07500 V/V = -75.00 mV/V
dpsi_b/dV_B formula = 0.2500 V/V
Back-voltage window: -2.4096 to 0.9238 V, width 3.3335 V
Threshold change over window, depletion formula = -0.2500 V
V_B (V) | V_T formula (V) | V_T numerical (V) | psi_b numerical (V)
 -2.4096 | 1.09243 | 1.09255 | 0.0013
 -1.5763 | 1.02993 | 1.03063 | 0.2083
 -0.7429 | 0.96742 | 0.96846 | 0.4165
  0.0905 | 0.90492 | 0.90686 | 0.6245
  0.9238 | 0.84242 | 0.85194 | 0.8211
Mid-window V_B = -0.7429 V: numerical slope -0.07442 V/V
Slopes with surface potential fixed lower, at 0.6834 V:
  thicknesses (nm) 2.0 20.0 20.0 : numerical -0.074997, formula -0.075000 V/V
  thicknesses (nm) 5.0 10.0 50.0 : numerical -0.093749, formula -0.093750 V/V
  thicknesses (nm) 3.0 40.0 10.0 : numerical -0.128560, formula -0.128571 V/V
Back holes, V_B = -5.4096 V: slope -0.00230 V/V, 3.1 % of formula
Back electrons, V_B = 3.9238 V: slope -0.00080 V/V, 1.1 % of formula
Constant sheet density criterion: 1.0e+09 cm^-2
  front channel: front oxide 2 nm, V_B -0.7429 V, V_T 0.8982 V
    centroid 1.221 nm, slope -0.09166, centroid law -0.09166, simple formula -0.07500 V/V
  back channel: front oxide 2 nm, V_B 1.5000 V, V_T 0.4796 V
    centroid 17.803 nm, slope -0.38265, centroid law -0.38269, simple formula -0.07500 V/V
  thick front oxide: front oxide 20 nm, V_B -0.7429 V, V_T 2.0620 V
    centroid 1.221 nm, slope -0.77713, centroid law -0.77713, simple formula -0.75000 V/V
Quantum film: mass 0.9 m_e, V_G 0.8982 V, V_B -0.7429 V
  centroid 2.306 nm, slope -0.10690, centroid law -0.10690 V/V
  ratio of quantum slope to simple formula = 1.425
finished without a failed check
```
